\section*{Why a drop attacks copper at its centre: aeration and rim film}

\section*{Oxygen under the drop}

\textbf{Q.} I leave a salt drop on plated copper and find the attack near the middle. Oxygen is scarce there and plentiful at the rim. Is that difference enough to explain the attack?

\textbf{A.} It explains part of it. To see which part, take a shallow, steady drop of radius $a$ and central depth $h_0$. With $u=r^2/a^2$, its depth is approximately
\begin{equation}
h(u)=h_0(1-u).
\end{equation}
The free surface holds the air-saturated oxygen concentration $c_s$. Oxygen diffuses down with diffusivity $D$ and is reduced on the metal at the first-order rate $kc_w$, where $c_w$ is its concentration at the metal. In steady state the two fluxes are equal:
\begin{equation}
\frac{D(c_s-c_w)}{h}=kc_w
\quad\Rightarrow\quad
c_w=\frac{c_s}{1+kh/D}=\frac{c_s}{1+x(1-u)},\qquad x=\frac{kh_0}{D}.
\end{equation}
I count both current densities as positive magnitudes. Four electrons reduce one oxygen molecule, so the cathodic current density is
\begin{equation}
i_c=4Fkc_w=\frac{i_Lx}{1+x(1-u)},\qquad i_L=\frac{4FDc_s}{h_0}.
\end{equation}
At the centre it is $i_Lx/(1+x)$, which cannot exceed the diffusion limit $i_L$. At the rim it is $i_Lx=4Fkc_s$, limited by kinetics alone.

\textbf{Q.} What are the numbers for my drop?

\textbf{A.} Take 0.1 M NaCl at 25 $^\circ$C, $a=1$ mm and a contact angle of $30^\circ$, so $h_0=0.268$ mm. With rough values $D=2\times10^{-5}$ cm$^2$/s and $c_s=0.25$ mmol/L, $i_L=72$ $\mu$A/cm$^2$. The potential found below gives $x=4.77$ on bare copper. The centre then keeps $1/5.77=0.173$ of the surface oxygen concentration. Its oxygen current is $72\times4.77/5.77=59.5$ $\mu$A/cm$^2$, against $72\times4.77\simeq344$ $\mu$A/cm$^2$ at the rim.

Diffusion in a true spherical cap, including its lateral part, gives a central ratio of 0.182 at the same $x$. The shallow-drop law is adequate here.

\section*{Where bare copper dissolves}

\textbf{Q.} So the centre must dissolve faster?

\textbf{A.} Not yet. The copper is one conductor. If the solution also has nearly one potential, the metal-minus-solution potential $E$ is the same everywhere. I measure $E$ from a model reference and use
\begin{equation}
i_a=i_0e^{FE/RT},\qquad k=k_0e^{-FE/2RT},
\label{eq:kinetics}
\end{equation}
with copper leaving as Cu(I), one electron per atom. Equal anodic kinetics and equal $E$ mean equal dissolution, whatever the local oxygen concentration.

Charge balance fixes the rate. The area fraction in a ring is $2\pi r\,dr/(\pi a^2)=du$. Substituting $w=1+x(1-u)$, so that $dw=-x\,du$, gives
\begin{equation}
\langle i_c\rangle=i_L\int_0^1\frac{x\,du}{1+x(1-u)}
=i_L\int_1^{1+x}\frac{dw}{w}=i_L\ln(1+x).
\end{equation}
Hence $i_a=i_L\ln(1+x)$ on bare copper. I choose round kinetic parameters, $i_0=100$ $\mu$A/cm$^2$ and $k_0=0.004$ cm/s. Since $i_a$ rises with $E$ and $\langle i_c\rangle$ falls, there is one solution: $E=5.98$ mV and $i_a=72\ln5.77=126$ $\mu$A/cm$^2$.

\textbf{Q.} Then what does differential aeration do?

\textbf{A.} It separates the \emph{net} currents. The centre dissolves at 126 but reduces oxygen at only 59.5 $\mu$A/cm$^2$, so it is a net anode. The rim is a net cathode. They meet where $i_a=i_c$:
\begin{equation}
\ln(1+x)=\frac{x}{1+x(1-u_0)}
\quad\Rightarrow\quad
u_0=1-\frac1{\ln(1+x)}+\frac1x .
\end{equation}
Here this lies at $r=a\sqrt{u_0}=0.799$ mm. A net anode is a place that exports charge; it need not lose metal faster than its neighbours.

\textbf{Q.} Could the voltage drop in the solution concentrate the attack at the centre?

\textbf{A.} On bare copper it does the opposite. Let $J(u)=\int_0^u(i_a-i_c)\,du'$, so the current flowing outward through the solution is $\pi a^2J$. With uniform conductivity $\kappa$ and solution potential $\phi$, and neglecting the current driven by concentration gradients, Ohm's law gives
\begin{equation}
\pi a^2J=-2\pi rh\kappa\frac{d\phi}{dr}
=-4\pi uh\kappa\frac{d\phi}{du},
\end{equation}
because $d/dr=(2r/a^2)d/du$. The metal potential is constant, so $dE/du=-d\phi/du$ and
\begin{equation}
\frac{dE}{du}=\frac{a^2J}{4\kappa h_0u(1-u)}.
\label{eq:ohm}
\end{equation}
To first order in the ohmic drop, insert the currents for uniform $E$. With $v=1-u$,
\begin{align}
J&=i_L\left[u\ln(1+x)-\ln\frac{1+x}{1+x(1-u)}\right]\nonumber\\
&=i_L\left[\ln(1+xv)-v\ln(1+x)\right].
\end{align}
The logarithm is concave, so $J>0$ between centre and rim. Thus $E$ rises outward and favours dissolution at the rim.

For the size, define
\begin{equation}
M(x)=\int_0^1\frac{\ln(1+xv)-v\ln(1+x)}{v(1-v)}\,dv .
\end{equation}
Differentiating with respect to $x$ removes the awkward denominator:
\begin{align}
\frac{dM}{dx}&=\int_0^1\frac{1}{1-v}\left[\frac1{1+xv}-\frac1{1+x}\right]dv\nonumber\\
&=\int_0^1\frac{x\,dv}{(1+x)(1+xv)}=\frac{\ln(1+x)}{1+x}.
\end{align}
Since $M(0)=0$, $M=\frac12\ln^2(1+x)$. Integrating Eq.~\eqref{eq:ohm} gives
\begin{equation}
\Delta E=E_{\rm rim}-E_{\rm centre}
=\frac{i_La^2}{8\kappa h_0}\ln^2(1+x).
\end{equation}
For $\kappa=11$ mS/cm this is 0.938 mV. The full nonlinear radial solution gives a rim-to-centre dissolution ratio of 1.036. Lowering $\kappa$ to 0.1 mS/cm, with the kinetics held fixed, raises the ratio to 2.73. These figures assume purely ohmic conduction. Diffusing hydroxide, considered below, also carries current and makes the potential difference smaller, without changing its sign. If carbon dioxide turns it into bicarbonate, which diffuses more slowly, the difference in the salt drop stays near 1 mV, again with the same sign. Poor conductivity therefore cannot rescue the simple explanation.

\section*{What the rim's alkali changes}

\textbf{Q.} But my attack is central. What is missing?

\textbf{A.} A difference in anodic kinetics between centre and rim. Oxygen reduction can prepare one, because it makes alkali:
\begin{equation}
\mathrm{O_2+2H_2O+4e^-\rightarrow4OH^-}.
\end{equation}
Each cathodic electron makes one hydroxide ion. Suppose each dissolved copper ion consumes one where it forms, through $\mathrm{Cu^+ + OH^-\rightarrow\frac12Cu_2O+\frac12H_2O}$. The net hydroxide source is then $(i_c-i_a)/F$. The core needs an inward hydroxide flow of $\pi a^2J/F$. Neglecting hydroxide migration, which is small while the salt ions are far more abundant,
\begin{equation}
4\pi uhD_{\rm OH}\frac{dC}{du}=\frac{\pi a^2J}{F}
\quad\Rightarrow\quad
\Delta C=\frac{i_La^2}{8FD_{\rm OH}h_0}\ln^2(1+x).
\end{equation}
The integral is the one already evaluated. For bare copper $\Delta C=2.02$ mmol/L. If the centre has no excess alkali and carbon dioxide is ignored, the rim pH is about 11.3. This zero point is an added assumption: the net source sums to zero over the drop, so an excess everywhere requires some copper to stay bound to chloride. If the mean excess is zero instead, the centre turns acid and the rim keeps roughly 1.5 mmol/L. If the same alkalinity becomes bicarbonate in balance with air, the estimate is about 8.5; the slower diffusion of bicarbonate would increase the alkalinity difference and raise this value somewhat. With the rim's hydroxide level taken over the whole surface, the uptake of carbon dioxide is roughly 0.37 of the mean hydroxide production. The lower level further in reduces this to about 0.2. That ratio refers to the gross cathodic production. The same uptake is about as large as the whole net hydroxide flow that the rim sends inward, so the hydroxide profile cannot persist in air, and the bicarbonate estimate is the more relevant one there.

\textbf{Q.} Why should a higher pH hinder copper dissolution?

\textbf{A.} It favours solid Cu$_2$O over the soluble chloride complex:
\begin{equation}
\mathrm{\tfrac12Cu_2O+2Cl^-+\tfrac12H_2O\rightleftharpoons CuCl_2^-+OH^-},
\quad
[\mathrm{CuCl_2^-}]=K\frac{[\mathrm{Cl^-}]^2}{[\mathrm{OH^-}]}.
\end{equation}
At nearly fixed chloride, one pH unit lowers the solubility tenfold. With rough constants it falls from 60 $\mu$mol/L at pH 7 to 1.8 $\mu$mol/L at the lower rim estimate. This makes a rim oxide plausible. It does not prove that the oxide is compact or protective, so I now impose that condition.

\section*{The coupled attack}

\textbf{Q.} How does a protected rim speed up the centre?

\textbf{A.} Let the inner area fraction $f$ stay active, and let the film multiply the anodic rate outside it by $\theta<1$. The film must still pass electrons to oxygen, so I leave $k$ unchanged. Neglecting ohmic drop, total charge balance reads
\begin{equation}
f\,i_{\rm core}+(1-f)\theta\,i_{\rm core}=i_L\ln(1+x),
\end{equation}
and therefore
\begin{equation}
i_{\rm core}=\frac{i_L\ln(1+x)}{S},\qquad S=f+\theta(1-f).
\end{equation}
Multiplying and dividing by the central oxygen current exposes the coupling:
\begin{equation}
i_{\rm core}=
\underbrace{\frac{i_Lx}{1+x}}_{\text{central oxygen}}
\underbrace{\frac{(1+x)\ln(1+x)}{x}}_{\text{rim access}}
\underbrace{\frac1S}_{\text{focusing}} .
\end{equation}
Take $f=0.25$, a core of half the drop radius, and $\theta=0.05$. Then $S=0.25+0.05\times0.75=0.2875$ and $1/S=3.48$. Solving the balance again gives $E=31.5$ mV and $x=2.90$, so
\begin{equation}
i_{\rm core}=53.6\times1.83\times3.48\simeq341\ \mu\mathrm{A/cm^2}.
\end{equation}
Beneath the film the rate is 17.1 $\mu$A/cm$^2$. The gain over bare copper is $341/126\simeq2.7$, less than 3.48, because the higher potential slows oxygen reduction.

Including the ohmic drop in the salt solution changes the mean core rate to 336 $\mu$A/cm$^2$. The filmed drop also has a larger alkali difference, 4.53 mmol/L. Within this model, the film strengthens the condition that favours it.

\textbf{Q.} How can I tell that both the rim oxygen and the film are needed for the fast central attack?

\textbf{A.} Remove one part at a time and solve for the new potential, holding the other parameters fixed:
\begin{itemize}
\item With no film, the core rate is 126 $\mu$A/cm$^2$, equal to that elsewhere.
\item With the film but a flat layer of depth $h_0$, it is 198 $\mu$A/cm$^2$. Focusing remains, but easy rim access is gone. This layer also holds twice the liquid. A flat layer of the drop's own volume, with depth $h_0/2$, gives 304 $\mu$A/cm$^2$, so most of the fall comes from the greater mean depth.
\item With the core electrically isolated, it is 70.2 $\mu$A/cm$^2$, supplied by its own oxygen alone.
\item With a film that reduces $k$ by the same factor $\theta$, it is 104 $\mu$A/cm$^2$. Such a film protects the rim but also removes most of its cathodic help.
\end{itemize}
The flat layer shows that a film pattern alone can localise attack. At fixed volume, the drop's shape strengthens the attack modestly. The alkali gives a reason for a film at the rim, but the model does not derive the size of the core from it. Alkalinity rises smoothly outward; if the centre of the filmed drop has no excess, it is already a third of its rim value at the assumed core edge.

When $x\ll1$, $\ln(1+x)\simeq x$ and the rim-access factor tends to one: oxygen reaches the whole surface easily. When $x\gg1$, that factor grows as $\ln x$. If $\theta\to1$, then $S\to1$ and the localisation vanishes for any $x$.

\section*{Reading the result on a real film}

\textbf{Q.} Would this drop penetrate my 1 $\mu$m copper film?

\textbf{A.} With molar mass $W$ and density $\rho$, the thinning rate is $i_{\rm core}W/(F\rho)$, or 15 nm/min here. Penetration would take a little over an hour at constant rate. At 50\% humidity, however, the drop lasts only about 6 min, so the steady calculation needs humid air that preserves it.

The size, salinity and contact angle suit a laboratory drop test; the kinetics and film parameters are chosen, not fitted. On real copper in chloride, the anodic slope used here partly reflects transport of the dissolved chloride complex, so $i_0$ may itself vary across the drop. Even the bare rate, 5.57 nm/min, would amount to about 3 mm/year. That is far above the rough tens of micrometres per year of long-exposed copper in seawater. The model has no thickening layer of corrosion products, so its rates should not be extrapolated to long exposure.

The least secure assumption is an active core. Carrying its Cu(I) away across one drop depth would need about 14 mmol/L, above the rough CuCl limit of 5.1 mmol/L and far above the Cu$_2$O solubility at pH 7. Solids are therefore expected at the core too, and the model requires them to be porous. A compact deposit there would stop the focusing. Binding two chlorides per copper would leave about 73 of the original 100 mmol/L chloride if none were resupplied. Diffusion brings more in, so the loss is smaller as long as the copper releases its chloride again as it turns into oxide. The supply is finite: the drop holds about 43 nmol of chloride, and a 1 $\mu$m core holds about 110 nmol of copper. If that copper deposited as CuCl at the model rate, the chloride would be used up in about 26 min, well before penetration. Even if $i_0$ were halved, roughly what a chloride-squared law gives at 73 mmol/L, the core rate would fall only to 293 $\mu$A/cm$^2$. Reduction of oxygen by two electrons instead of four lowers it to 197.

\textbf{Q.} And for a dilute rinse drop?

\textbf{A.} At 0.1 mS/cm, with the same film and kinetics, the mean core rate falls to 176 $\mu$A/cm$^2$. The rim's oxygen current then reaches the core less easily. That comparison isolates conductivity and omits the current carried by the diffusing alkali, which is no longer dilute compared with the salt. The direction of the correction depends on the carrier. With no excess alkali at the centre, a steady diffusion--migration balance gives about 240 $\mu$A/cm$^2$ if the alkali stays hydroxide and about 150 if it becomes the slower bicarbonate. A real rinse would also have less chloride and a different film. The remaining values are in the numerical output.

For your experiment, the useful distinction is between a net-current map and a metal-loss map. The first can show a central anode on uniformly dissolving copper. In this model, central metal loss needs an additional contrast in anodic kinetics, here supplied by a rim film that still reduces oxygen.

\section*{Numbers as computed}
\begin{verbatim}
Drop radius; contact angle 30 deg: 1 mm
Centre depth: 0.268 mm
Oxygen diffusivity (rough): 2e-05 cm2/s
Surface oxygen (rough): 0.25 mmol/L
Oxygen rate constant at E=0: 0.004 cm/s
Anodic current at E=0: 100 uA/cm2
Core area fraction f: 0.25
Anodic activity under film theta: 0.05
Centre diffusion limit i_L: 72 uA/cm2
Bare: potential: 5.98 mV
Bare: x: 4.77
Bare: wall/surface oxygen, centre: 0.173
Bare: same in full cap solution: 0.182
Bare: centre O2 current: 59.5 uA/cm2
Bare: rim O2 current: 344 uA/cm2
Bare: uniform dissolution: 126 uA/cm2
Bare: mean O2 current, full cap: 129 uA/cm2
Bare: net-current zero radius: 0.799 mm
Bare: ohmic drop in salt drop: 0.938 mV
Bare: rim/centre dissolution, salt: 1.036
Bare: rim/centre dissolution, rinse: 2.73
Conductivity of salt drop (rough): 11 mS/cm
Conductivity of dilute rinse: 0.1 mS/cm
Alkali difference, bare: 2.02 mmol/L
Alkali difference, filmed: 4.53 mmol/L
Rim pH estimate without CO2: 11.3
Rim pH estimate with air CO2: 8.53
CO2 alkali uptake/production: 0.37
Cu(I) solubility at pH 7: 60 umol/L
Cu(I) solubility at lower rim pH: 1.8 umol/L
Film: potential: 31.5 mV
Film: x: 2.9
Film: centre O2 current: 53.6 uA/cm2
Film: rim O2 current: 209 uA/cm2
Film: rim-access factor: 1.83
Film: focusing factor 1/S: 3.48
Film: core attack: 341 uA/cm2
Film: attack under film: 17.1 uA/cm2
Film: core thinning: 15 nm/min
Bare: thinning: 5.57 nm/min
Time through 1 um at core: 66.5 min
Core attack, resolved salt drop: 336 uA/cm2
Core attack, dilute rinse: 176 uA/cm2
Control: isolated core: 70.2 uA/cm2
Control: flat layer with film: 198 uA/cm2
Control: film also blocks O2: 104 uA/cm2
Core attack, anodic constant halved: 293 uA/cm2
Core attack, two-electron O2: 197 uA/cm2
Cu(I) needed to diffuse one depth: 14 mmol/L
Chloride left at that level: 73 mmol/L
Cu(I) limit set by CuCl (rough): 5.1 mmol/L
Gravity/capillarity ratio: 0.14
Drop life at 50% humidity: 6.1 min
\end{verbatim}
